**Fully depleted spherical grain: barrier potential and its limits**

A sphere of radius \(R\), donor density \(N\) and permittivity \(\epsilon\), with all its electrons trapped on the surface, has centre-to-surface potential \(eNR^2/(6\epsilon)\), one third of the value for a slab of thickness \(2R\). The program asserts the sphere's value against a direct Coulomb integral and the slab's against a finite-difference Poisson solution. A self-consistent solution with free electrons, donor occupation and surface traps must agree with the formulas at 300 K and 600 K for a grain of radius 20 nm, and must fall well below the formula for one of radius 60 nm. Random sampling of donor positions tests the mean barrier and its spread, and diagonalisation tests the zero-point energy of an electron in the parabolic well of smeared-out donor charge, which leaves out binding to individual donors. For rough ZnO-like parameters the output gives 0.142 V for the sphere and 0.426 V for the slab. It also shows that random donors spread the sphere's barrier by about 35%, and that a cube of edge \(2R\) with its whole surface at one potential has a barrier about 35% higher. That cube has 1.91 times the sphere's volume; at equal volume its barrier would be about 12% lower than the sphere's. For the grain of radius 60 nm the formula gives 1.277 V, against 0.756 V from the self-consistent solution.

## Check in Python

```python
# Result under test: a fully depleted sphere (radius R, donor density N,
# permittivity eps) has centre-to-surface potential e N R^2/(6 eps), one third
# of the value e N R^2/(2 eps) for a slab of thickness 2R.
# Working units: nm, V, eV; densities in nm^-3 and nm^-2.
# K = e/eps in V nm; "depth" = conduction-band edge minus Fermi level, in eV.
import numpy as np
from scipy import constants as sc
from scipy.fft import dstn, idstn
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal

# Rough, typical inputs for nanocrystalline ZnO
R = 20.0
N = 1.0e18 * 1e-21
EPS_R = 8.5
MASS = 0.28
TRAP_DEPTH = 0.8
TRAP_DENSITY = 5.0e12 * 1e-14
DONOR_DEPTH = 0.05
BREAKDOWN = 1.0          # MV/cm, rough scale only
TEMPS = (300.0, 600.0)

K = sc.e / (sc.epsilon_0 * EPS_R) * 1e9
KB = sc.k / sc.e
HB2M = sc.hbar**2 / (2 * MASS * sc.m_e * sc.e) * 1e18   # eV nm^2
v_sphere = K * N * R**2 / 6
v_slab = K * N * R**2 / 2

# --- Direct Coulomb integral, with R = 1 and charge density/eps = 1 ---
nodes, weights = np.polynomial.legendre.leggauss(400)


def gauss(a, b):
    return a + (b - a) * (nodes + 1) / 2, weights * (b - a) / 2


t_ang, w_ang = gauss(0.0, np.sqrt(2.0))   # cosine of angle = 1 - t^2


def shell_mean_inverse_distance(s, r):
    dist = np.sqrt((s - r[:, None])**2 + 2 * s * r[:, None] * t_ang**2)
    return (t_ang / dist) @ w_ang


def coulomb_potential(s):
    cuts = [0.0, 1.0] if s in (0.0, 1.0) else [0.0, s, 1.0]
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        r, w = gauss(a, b)
        total += np.sum(w * r**2 * shell_mean_inverse_distance(s, r))
    return total


phi0 = coulomb_potential(0.0)
drop_sphere = phi0 - coulomb_potential(1.0)
assert abs(drop_sphere - 1 / 6) < 2e-4
for s in (0.3, 0.6, 0.8):
    assert abs(phi0 - coulomb_potential(s) - s**2 / 6) < 2e-4
field_half = (coulomb_potential(0.4) - coulomb_potential(0.6)) / 0.2
assert abs(field_half - 0.5 / 3) < 2e-3
# A uniform surface shell gives a constant potential inside
for s in (0.0, 0.3, 0.7):
    assert abs(shell_mean_inverse_distance(s, np.array([1.0]))[0] - 1) < 1e-8


# --- Finite-difference Poisson: slab (dim 1) and cube (dim 3), half-width 1 ---
def box_drop(dim, m):
    h = 2.0 / (m + 1)
    lam = (2 - 2 * np.cos(np.pi * np.arange(1, m + 1) / (m + 1))) / h**2
    total = sum(np.meshgrid(*([lam] * dim), indexing="ij"))
    u = idstn(dstn(np.ones((m,) * dim), type=1) / total, type=1)
    return u[(m // 2,) * dim]


drop_slab = box_drop(1, 59)
drop_cube = box_drop(3, 59)
assert abs(drop_slab - 0.5) < 1e-9
assert abs(drop_sphere / drop_slab - 1 / 3) < 5e-4
assert abs(drop_cube - box_drop(3, 39)) < 1e-3
assert drop_sphere < drop_cube < drop_slab


# --- Self-consistent Poisson with free electrons, donors and surface traps ---
def self_consistent(power, size, temp, m=400):
    """power = 2 for a sphere, 0 for a slab of half-thickness size."""
    kt = KB * temp
    nc = 2 * (MASS * sc.m_e * sc.k * temp
              / (2 * np.pi * sc.hbar**2))**1.5 * 1e-27
    r = np.linspace(0, size, m + 1)
    faces = (r[1:] + r[:-1]) / 2
    edges = np.concatenate(([0.0], faces, [size]))
    vol = np.diff(edges**(power + 1)) / (power + 1)
    cond = faces**power / (r[1] - r[0])
    area = size**power
    d = np.full(m + 1, TRAP_DEPTH)
    for _ in range(2000):
        free = nc * np.exp(-d / kt)
        x = 2 * np.exp((DONOR_DEPTH - d) / kt)
        ionised = N / (1 + x)
        slope = K * (N * x / (1 + x)**2 + free) / kt
        occ = 1 / (1 + np.exp((d[-1] - TRAP_DEPTH) / kt))
        flux = cond * np.diff(d)
        res = vol * K * (ionised - free)
        res[:-1] -= flux
        res[1:] += flux
        res[-1] -= area * K * TRAP_DENSITY * occ
        bands = np.zeros((3, m + 1))
        bands[0, 1:] = -cond
        bands[2, :-1] = -cond
        bands[1] = vol * slope
        bands[1, :-1] += cond
        bands[1, 1:] += cond
        bands[1, -1] += area * K * TRAP_DENSITY * occ * (1 - occ) / kt
        step = -solve_banded((1, 1), bands, res)
        biggest = np.max(np.abs(step))
        d = d + step * min(1.0, 0.05 / biggest) if biggest > 0 else d
        if biggest < 1e-9:
            return d[-1] - d[0], d[-1], free[0], occ
    raise RuntimeError("self-consistent solution did not converge")


sphere_sc = {T: self_consistent(2, R, T) for T in TEMPS}
slab_sc = {T: self_consistent(0, R, T) for T in TEMPS}
for T in TEMPS:
    assert abs(sphere_sc[T][0] / v_sphere - 1) < 2e-3
    # residual carriers and neutral donors are below one per cent here
    assert abs(slab_sc[T][0] / v_slab - 1) < 1e-2
    assert abs(sphere_sc[T][3] * TRAP_DENSITY / (N * R / 3) - 1) < 2e-3
    assert abs(slab_sc[T][3] * TRAP_DENSITY / (N * R) - 1) < 1e-2
R_BIG = 60.0
big_formula = K * N * R_BIG**2 / 6
big_sc = self_consistent(2, R_BIG, 300.0)
assert big_sc[0] < 0.8 * big_formula      # full depletion must fail here

# --- Random donors: centre potential relative to the surface mean ---
donors = 4 * np.pi * R**3 * N / 3
unit = K / (4 * np.pi * R)
spread = unit * np.sqrt(donors)
rng = np.random.default_rng(7)
trials = 200000
counts = rng.poisson(donors, trials)
radius = (1 - rng.random(counts.sum()))**(1 / 3)
owner = np.repeat(np.arange(trials), counts)
sample = unit * np.bincount(owner, 1 / radius - 1, minlength=trials)
assert abs(sample.mean() / v_sphere - 1) < 0.01
# heavy-tailed terms make the sampled spread converge slowly
assert abs(sample.std() / spread - 1) < 0.03

# --- Zero-point energy of one electron in the parabolic well ---
hw = 2 * np.sqrt(HB2M * v_sphere) / R
zero_point = 1.5 * hw
m = 1000
h = R / (m + 1)
rad = h * np.arange(1, m + 1)
ground = eigh_tridiagonal(2 * HB2M / h**2 + v_sphere * (rad / R)**2,
                          np.full(m - 1, -HB2M / h**2),
                          select="i", select_range=(0, 0))[0][0]
assert abs(ground / zero_point - 1) < 2e-3


# --- Transmission between two touching grains along the line of centres ---
# One-dimensional model: sideways confinement in the narrow neck is left out
def transmission(energy, potential, width):
    k0 = np.sqrt(energy / HB2M)
    a, b = np.ones_like(k0), np.zeros_like(k0)
    c, d = np.zeros_like(k0), np.ones_like(k0)
    for u in potential:
        q = np.sqrt((energy - u) / HB2M + 1e-14j)
        co = np.cos(q * width).real
        si = (np.sin(q * width) / q).real
        ms = (-q * np.sin(q * width)).real
        a, b, c, d = (co * a + si * c, co * b + si * d,
                      ms * a + co * c, ms * b + co * d)
    return 4 / ((a + d)**2 + (k0 * b - c / k0)**2)


e_test = np.array([0.03, 0.06, 0.09])
kap = np.sqrt((0.14 - e_test) / HB2M)
closed = 1 / (1 + 0.14**2 * np.sinh(3 * kap)**2
              / (4 * e_test * (0.14 - e_test)))
assert np.allclose(transmission(e_test, np.full(30, 0.14), 0.1), closed,
                   rtol=1e-6)


def tunnel_factor(temp, slices):
    kt = KB * temp
    energy = np.linspace(1e-4, v_sphere + 16 * kt, 3000)
    z = (np.arange(slices) + 0.5) * 2 * R / slices
    pot = v_sphere * (np.minimum(z, 2 * R - z) / R)**2
    tr = transmission(energy, pot, 2 * R / slices)
    return trapezoid(tr * np.exp((v_sphere - energy) / kt), energy) / kt


tunnel = {T: tunnel_factor(T, 400) for T in TEMPS}
assert abs(tunnel_factor(300.0, 200) / tunnel[300.0] - 1) < 0.01

# --- Printed numbers ---
print(f"Grain radius R: {R:.1f} nm")
print(f"Donor density N: {N*1e21:.2e} cm^-3")
print(f"Relative permittivity: {EPS_R:.1f}")
print(f"Effective mass: {MASS:.2f} electron masses")
print(f"Trap depth below band edge: {TRAP_DEPTH:.2f} eV")
print(f"Trap density: {TRAP_DENSITY*1e14:.2e} cm^-2")
print(f"Donor depth: {DONOR_DEPTH:.2f} eV")
print(f"e/eps: {K:.4f} V nm")
print(f"Sphere barrier, formula: {v_sphere:.4f} V")
print(f"Slab barrier, formula: {v_slab:.4f} V")
print(f"Coulomb integral, sphere drop/(eNR^2/eps): {drop_sphere:.5f}")
print(f"Finite differences, slab drop/(eNR^2/eps): {drop_slab:.5f}")
print(f"Numerical ratio sphere/slab: {drop_sphere/drop_slab:.4f}")
print(f"Sphere surface field: {K*N*R/3*10:.4f} MV/cm")
print(f"Slab surface field: {K*N*R*10:.4f} MV/cm")
print(f"Rough breakdown scale (input): {BREAKDOWN:.1f} MV/cm")
print(f"Sphere trapped sheet density: {N*R/3*1e14:.3e} cm^-2")
print(f"Slab trapped density per face: {N*R*1e14:.3e} cm^-2")
for T in TEMPS:
    print(f"Thermal energy at {T:.0f} K: {KB*T:.5f} eV")
    for name, data in (("Sphere", sphere_sc[T]), ("Slab", slab_sc[T])):
        print(f"{name} {T:.0f} K self-consistent barrier: {data[0]:.4f} V")
        print(f"{name} {T:.0f} K surface Fermi depth: {data[1]:.4f} eV")
        print(f"{name} {T:.0f} K centre electrons: {data[2]*1e21:.2e} cm^-3")
        print(f"{name} {T:.0f} K trap occupation: {data[3]:.4f}")
    print(f"Tunnelling factor on thermal current, {T:.0f} K: {tunnel[T]:.2f}")
print(f"Large grain radius: {R_BIG:.0f} nm")
print(f"Large grain, depletion formula: {big_formula:.3f} V")
print(f"Large grain, self-consistent 300 K: {big_sc[0]:.3f} V")
print(f"Large grain centre electrons: {big_sc[2]*1e21:.2e} cm^-3")
print(f"Mean number of donors per grain: {donors:.1f}")
print(f"Random-donor spread, formula: {spread:.4f} V")
print(f"Random-donor spread, sampled: {sample.std():.4f} V")
print(f"Relative random-donor spread: {100*spread/v_sphere:.1f} %")
print(f"Cube of edge 2R, barrier: {drop_cube*K*N*R**2:.4f} V")
print(f"Cube/sphere barrier ratio: {drop_cube*6:.3f}")
print(f"Zero-point energy, formula: {zero_point:.4f} eV")
print(f"Zero-point energy, diagonalised: {ground:.4f} eV")
for eps_try in (7.8, 8.8):
    print(f"Sphere barrier, permittivity {eps_try}: "
          f"{v_sphere*EPS_R/eps_try:.4f} V")
print("PASS")
```

It prints:

```
Grain radius R: 20.0 nm
Donor density N: 1.00e+18 cm^-3
Relative permittivity: 8.5
Effective mass: 0.28 electron masses
Trap depth below band edge: 0.80 eV
Trap density: 5.00e+12 cm^-2
Donor depth: 0.05 eV
e/eps: 2.1288 V nm
Sphere barrier, formula: 0.1419 V
Slab barrier, formula: 0.4258 V
Coulomb integral, sphere drop/(eNR^2/eps): 0.16667
Finite differences, slab drop/(eNR^2/eps): 0.50000
Numerical ratio sphere/slab: 0.3333
Sphere surface field: 0.1419 MV/cm
Slab surface field: 0.4258 MV/cm
Rough breakdown scale (input): 1.0 MV/cm
Sphere trapped sheet density: 6.667e+11 cm^-2
Slab trapped density per face: 2.000e+12 cm^-2
Thermal energy at 300 K: 0.02585 eV
Sphere 300 K self-consistent barrier: 0.1419 V
Sphere 300 K surface Fermi depth: 0.8484 eV
Sphere 300 K centre electrons: 5.04e+06 cm^-3
Sphere 300 K trap occupation: 0.1333
Slab 300 K self-consistent barrier: 0.4258 V
Slab 300 K surface Fermi depth: 0.8105 eV
Slab 300 K centre electrons: 1.28e+12 cm^-3
Slab 300 K trap occupation: 0.4000
Tunnelling factor on thermal current, 300 K: 1.69
Thermal energy at 600 K: 0.05170 eV
Sphere 600 K self-consistent barrier: 0.1419 V
Sphere 600 K surface Fermi depth: 0.8968 eV
Sphere 600 K centre electrons: 4.80e+12 cm^-3
Sphere 600 K trap occupation: 0.1333
Slab 600 K self-consistent barrier: 0.4242 V
Slab 600 K surface Fermi depth: 0.8212 eV
Slab 600 K centre electrons: 4.87e+15 cm^-3
Slab 600 K trap occupation: 0.3991
Tunnelling factor on thermal current, 600 K: 1.25
Large grain radius: 60 nm
Large grain, depletion formula: 1.277 V
Large grain, self-consistent 300 K: 0.756 V
Large grain centre electrons: 3.90e+17 cm^-3
Mean number of donors per grain: 33.5
Random-donor spread, formula: 0.0490 V
Random-donor spread, sampled: 0.0486 V
Relative random-donor spread: 34.5 %
Cube of edge 2R, barrier: 0.1914 V
Cube/sphere barrier ratio: 1.349
Zero-point energy, formula: 0.0208 eV
Zero-point energy, diagonalised: 0.0208 eV
Sphere barrier, permittivity 7.8: 0.1547 V
Sphere barrier, permittivity 8.8: 0.1371 V
PASS
```
